# Margin comments on thermal rectification by diffusive conduction

**The statement under comment.** Let a conductor of length $L$ have conductivity $\kappa(x,T)$ and cross-section $A(x)$.

1. If $\kappa(x,T)\,A(x)=f(x)\,g(T)$, the heat current keeps its magnitude when the end temperatures are exchanged.
2. Let two segments have $\kappa_1\propto T^{n_1}$ and $\kappa_2\propto T^{n_2}$, equal thermal resistances at $T_0$, and ends at $T_0(1+D)$ and $T_0(1-D)$. Then, to leading order in $D$,

$$\frac{J_f}{J_r}-1=\frac{(n_1-n_2)\,D}{2},$$

where "forward" means that segment 1 touches the hot end.

## Comment 1. What "diffusive" assumes

Write $K(x,T)=\kappa(x,T)A(x)$. The premises are these.

- The state is steady, there are no heat sources, and no heat leaves through the side walls.
- The temperature depends on $x$ alone, and Fourier's law holds locally:
$$J=-K(x,T)\,\frac{dT}{dx}.$$
- $K$ depends on position and local temperature, and not on the gradient or its sign. It is positive, and it is continuous in $x$ and $T$ on each of finitely many segments, up to their ends.
- Temperature is continuous at every junction, so there is no boundary resistance.
- The geometry does not change with temperature.

Here $J$ is the total heat current, in watts, counted positive along $+x$. Energy conservation and the first premise make it the same at every $x$.

Let $T_h>T_c$. Forward bias means $T(0)=T_h$, $T(L)=T_c$, and $J_f=J$. Reverse bias means $T(0)=T_c$, $T(L)=T_h$, and $J_r=-J$. Both $J_f$ and $J_r$ are then positive. The conductor stays in place and the reservoirs are exchanged.

## Comment 2. Why one pair of end temperatures gives one current

Speaking of "the" forward current requires that two different currents cannot belong to the same end temperatures.

Suppose that profiles $T_1(x)$ and $T_2(x)$ have the same end temperatures but currents $J_1>J_2$. Wherever the two profiles have the same temperature, Fourier's law gives

$$\frac{dT_1}{dx}-\frac{dT_2}{dx}=-\frac{J_1-J_2}{K}<0 .$$

At $x=0$ they agree, so $T_1$ falls below $T_2$ just to the right. Let $x_*$ be the first later point at which they agree again; such a point exists, since they agree at $x=L$. The difference $T_1-T_2$ is negative just before $x_*$ and zero at $x_*$, so its left derivative there cannot be negative. The displayed inequality, taken with the left limit of $K$, says that it is negative. This contradiction proves $J_1=J_2$.

## Comment 3. The Kirchhoff transform, and the place where separability enters

For $K=f(x)g(T)$, define

$$\Theta(T)=\int_{T_{\rm ref}}^{T} g(\tau)\,d\tau .$$

Divide Fourier's law by $f(x)$ and use the chain rule:

$$\frac{J}{f(x)}=-g(T)\frac{dT}{dx}=-\frac{d}{dx}\Theta\big(T(x)\big).$$

Since $\Theta$ is a function of temperature alone and $T$ is continuous, $\Theta(T(x))$ is continuous even where $f$ jumps. The segments can therefore be integrated one after another, and the junction values cancel:

$$J\int_0^L\frac{dx}{f(x)}=\Theta\big(T(0)\big)-\Theta\big(T(L)\big).$$

Exchanging the end temperatures changes the sign of the right side and leaves the integral on the left unchanged. Hence

$$J_f=J_r=\frac{\displaystyle\int_{T_c}^{T_h}g(\tau)\,d\tau}{\displaystyle\int_0^L dx/f(x)} .$$

No small temperature difference was assumed here.

To see what fails without separability, take $\Theta(x,T)=\int_{T_{\rm ref}}^{T}K(x,\tau)\,d\tau$ in a region where $K$ is differentiable in $x$. The total derivative along the profile is

$$\frac{d}{dx}\Theta\big(x,T(x)\big)=-J+\int_{T_{\rm ref}}^{T(x)}\frac{\partial K(x,\tau)}{\partial x}\,d\tau .$$

The last term depends on the profile, which differs between the two bias directions. In the separable case, division by $f$ removes this term before the integration.

## Comment 4. How to recognise a separable conductor

The product $K$ is separable if and only if the ratio $K(x,T)/K(x',T)$ is independent of $T$ for every pair of positions.

If $K=fg$, the ratio is $f(x)/f(x')$. Conversely, if the ratio is independent of $T$, fix $x'$, call the ratio $f(x)$, and set $g(T)=K(x',T)$. Then $K=fg$.

Two consequences follow.

- **Shape.** The area $A(x)$ cancels out of the temperature dependence of the ratio. Tapering a conductor whose $\kappa$ is separable therefore produces no rectification.
- **Contrast.** For two power-law segments the ratio varies as $T^{n_1-n_2}$. It is constant if and only if $n_1=n_2$. Joining a good conductor to a poor one with the same exponent therefore produces no rectification, whatever the ratio of their conductivities.

## Comment 5. Non-separability is necessary, and it is not sufficient

Comment 3 shows that a conductor which rectifies must be non-separable. The converse fails, and mirror symmetry supplies the counterexample.

Suppose $K(L-x,T)=K(x,T)$, and let $T(x)$ be a forward profile with current $J$. Put $\tilde T(x)=T(L-x)$. Its end temperatures are those of reverse bias, and its current is

$$-K(x,\tilde T)\frac{d\tilde T}{dx}=K\big(L-x,T(L-x)\big)\,T'(L-x)=-J .$$

By Comment 2 this is the reverse current, so $J_r=J_f$. A symmetric stack of segments 1–2–1 with $n_1\neq n_2$ is non-separable by Comment 4, and yet it does not rectify. The two-segment diode lacks this mirror symmetry.

## Comment 6. Setting up the two-segment diode

Let $\theta=T/T_0$ and write

$$\kappa_i=k_i\,\theta^{n_i},\qquad R_i=\frac{L_i}{k_iA_i},\qquad i=1,2,$$

with constant area $A_i$ in each segment. Thus $k_i$ is the conductivity at $T_0$ and $R_i$ is the resistance at $T_0$. The ends are at $\theta=1\pm D$ with $0<D<1$, so $T_0$ is the mean of the end temperatures and $D$ is half their difference divided by $T_0$.

Within one segment $K$ is separable, so Comment 3 applies to each segment separately. With forward junction temperature $T_0\theta_j$,

$$\frac{J_fR_1}{T_0}=\int_{\theta_j}^{1+D}\theta^{n_1}d\theta,\qquad
\frac{J_fR_2}{T_0}=\int_{1-D}^{\theta_j}\theta^{n_2}d\theta .$$

For $n_i=-1$ the integral is a logarithm; for other exponents it is a difference of powers $\theta^{n_i+1}/(n_i+1)$.

The junction temperature is not free. As $\theta_j$ rises from $1-D$ to $1+D$, the current from the first equation falls continuously to zero, while that from the second rises continuously from zero. They cross once, and this crossing fixes both $\theta_j$ and $J_f$.

## Comment 7. The expansion, with the junction shift kept

Put $\theta_j=1+u$. Since the junction lies between the end temperatures, $|u|<D$. On the whole range $\theta^n=1+n(\theta-1)+O(D^2)$, and integration over an interval no longer than $2D$ leaves an error $O(D^3)$:

$$\frac{J_fR_1}{T_0}=(D-u)+\frac{n_1}{2}(D^2-u^2)+O(D^3),$$

$$\frac{J_fR_2}{T_0}=(D+u)-\frac{n_2}{2}(D^2-u^2)+O(D^3).$$

Adding them cancels the linear terms in $u$:

$$\frac{J_f(R_1+R_2)}{T_0}=2D+\frac{n_1-n_2}{2}\,(D^2-u^2)+O(D^3).$$

Now $u$ is needed to first order alone. Equating the two currents at that order gives $R_2(D-u)=R_1(D+u)$, so

$$u=mD+O(D^2),\qquad m=\frac{R_2-R_1}{R_1+R_2}.$$

Therefore

$$J_f=\frac{2DT_0}{R_1+R_2}\left[1+\frac{(n_1-n_2)(1-m^2)}{4}\,D+O(D^2)\right].$$

For reverse bias, segment 2 touches the hot end. The same calculation applies with the labels 1 and 2 exchanged. This changes the sign of $n_1-n_2$ and of $m$, and leaves $m^2$ unchanged:

$$J_r=\frac{2DT_0}{R_1+R_2}\left[1-\frac{(n_1-n_2)(1-m^2)}{4}\,D+O(D^2)\right].$$

Dividing, and using $1-m^2=4R_1R_2/(R_1+R_2)^2$,

$$\frac{J_f}{J_r}-1=\frac{2R_1R_2}{(R_1+R_2)^2}\,(n_1-n_2)\,D+O(D^2).$$

For $R_1=R_2$ the prefactor is $1/2$, which is the stated result.

## Comment 8. What matching the resistances achieves

From $(R_1-R_2)^2\ge0$ follows $R_1R_2/(R_1+R_2)^2\le 1/4$, with equality at $R_1=R_2$. For given exponents and given small $D$, matching thus maximises the magnitude of the leading term. If one resistance dominates, nearly the whole temperature drop lies in one segment, and the leading term tends to zero.

The resistances are matched at one temperature, because their ratio at $\theta$ is proportional to $\theta^{n_2-n_1}$. Matching at another temperature inside the range, such as that of the hot end, makes $R_1/R_2=1+O(D)$ at $T_0$. Then $m=O(D)$ and $m^2=O(D^2)$, so the leading term of $J_f/J_r-1$ is unchanged.

## Comment 9. Where the factor 1/2 comes from

Take the matched case with $R_1=R_2=R$. To first order the junction stays at $T_0$, so the mean temperature of the hot segment is $T_0(1+D/2)$ and that of the cold segment is $T_0(1-D/2)$. In forward bias the two resistances become, to first order,

$$R\left(1-\frac{n_1D}{2}\right)\quad\text{and}\quad R\left(1+\frac{n_2D}{2}\right).$$

Their sum is $2R\,[1-(n_1-n_2)D/4]$, so the forward current is raised by the fraction $(n_1-n_2)D/4$. The reverse current is lowered by the same fraction, and the ratio collects both changes.

The sign can be read off as well: for small $D$, the larger current flows when the segment with the algebraically larger exponent is hot.

Two changes of convention alter the prefactor:

- With $\Delta T=T_h-T_c=2DT_0$, the result reads $J_f/J_r-1=(n_1-n_2)\Delta T/(4T_0)$.
- The normalised difference $(J_f-J_r)/(J_f+J_r)$ equals $(n_1-n_2)D/4$ to leading order.

## Comment 10. The next term needs no further integration

Let $J(D)$ be the current along $+x$ when the end of segment 1 is at $T_0(1+D)$ and the other end at $T_0(1-D)$, with $D$ now of either sign. Reverse bias is the case of negative argument, so $J_r=-J(-D)$.

The function $J(D)$ is smooth near $D=0$. The junction condition is smooth in $D$ and $\theta_j$, and its derivative with respect to $\theta_j$ is a sum of two terms of the same sign, so the implicit function theorem applies. Since $J(D)/D$ has a positive limit at $D=0$, the function $h(D)=\ln[J(D)/D]$ is smooth there too, and

$$\ln\frac{J_f}{J_r}=h(D)-h(-D).$$

The right side is odd in $D$, so it has no quadratic term. In the matched case, with $\delta=(n_1-n_2)D/2$,

$$\ln\frac{J_f}{J_r}=\delta+O(D^3),\qquad \frac{J_f}{J_r}-1=\delta+\frac{\delta^2}{2}+O(D^3).$$

## Comment 11. A case solved in closed form

Take matched segments with $n_1=1$ and $n_2=0$. The forward junction condition is

$$\frac{(1+D)^2-\theta_j^2}{2}=\theta_j-(1-D).$$

This is $\theta_j^2+2\theta_j=3+D^2$, with positive root $\theta_j=S-1$, where $S=\sqrt{4+D^2}$. The reverse condition,

$$\frac{\theta_j^2-(1-D)^2}{2}=(1+D)-\theta_j,$$

leads to the same quadratic equation. The currents, in units of $T_0/R$, are $D+S-2$ forward and $D+2-S$ reverse. Since $(D+S)(D+2-S)=2(D+S-2)$,

$$\frac{J_f}{J_r}=\frac{D+S}{2}=\frac D2+\sqrt{1+\frac{D^2}{4}}=1+\frac D2+\frac{D^2}{8}+\dots$$

Both terms agree with Comment 10 for $n_1-n_2=1$. The logarithm of this ratio is $\operatorname{arsinh}(D/2)$, which is odd, as required.

## Comment 12. Numbers for sapphire joined to stainless steel

Consider a support post in a wafer-processing chamber, made of a sapphire segment (1) and a stainless-steel segment (2) of equal cross-section 1 cm². The premises of Comment 1 are imposed on it, including perfect thermal contact at the junction.

**Inputs.** The mean temperature is $T_0$ = 300 K and $D$ = 0.1, so the ends are at 330 K and 270 K.

For sapphire, the compiled lattice thermal conductivity at this $T_0$ is $k_1$ = 30 W/(m K) (listed by Toher, 2017), used here as the conductivity along the post. Above the conductivity peak $\kappa$ falls with temperature, so $n_1$ is negative; the model uses the assumed value $n_1$ = −1. The steel is represented by a model metal with assumed $k_2$ = 15 W/(m K) and assumed $n_2$ = 0.5. The currents below are therefore those of the model.

**Matching.** The sapphire length is $L_1$ = 20 mm. Equal resistances at $T_0$ require

$$L_2=L_1\frac{k_2}{k_1},$$

which is 10.0 mm. Each segment then has $R$ = 6.67 K/W.

**Junction conditions.** With $n_1=-1$, the forward condition (sapphire hot) is

$$\ln\frac{1+D}{\theta_j}=\frac{\theta_j^{\,n_2+1}-(1-D)^{n_2+1}}{n_2+1},$$

and the reverse condition (steel hot) is

$$\ln\frac{\theta_j}{1-D}=\frac{(1+D)^{n_2+1}-\theta_j^{\,n_2+1}}{n_2+1}.$$

In each case the current is $T_0/R$ times the left side. The numerical roots give:

| Bias | Hot segment | Junction temperature (K) | Heat current (W) |
|---|---|---|---|
| forward | sapphire | 299.68 | 4.337 |
| reverse | steel | 299.56 | 4.676 |

**Comparison.** The roots give $J_f/J_r-1$ = −0.0724. The leading-order formula gives $\delta=(n_1-n_2)D/2$ = −0.0750, and adding $\delta^2/2$ from Comment 10 gives −0.0722.

The negative sign means that this model post carries more heat when its steel end is hot. That is the direction predicted by Comment 9, since the steel segment has the larger exponent.